# Why the Silicon LVV Spectrum of SiF4 Images Fluorine Holes

## A silicon signal from states with almost no holes on silicon

A two-hole calculation on SiF$_4$ gives a curious average. Weight each singlet dication state by its expected strength in the silicon LVV spectrum, and ask where its two holes are. Both are on silicon with probability 0.004. Both are on fluorine with probability 0.89: 0.33 for the same fluorine atom and 0.56 for two different ones. The remaining 0.10 has one hole on silicon and one on fluorine.

The Si 2p vacancy is on silicon, and its decay samples valence charge near silicon, yet the final states belong to fluorine. Their energies fall into two groups, split by how strongly two fluorine holes repel each other. The silicon spectrum therefore shows a fluorine pattern, which is called foreign imaging. In practice, a split LVV profile in a strongly ionic silicon compound need not mean two silicon environments or two silicon shells.

The example uses restricted Hartree–Fock (RHF) orbitals in the 6-31G* basis, with tetrahedral nuclei held at the computed Si–F distance of 0.1559 nm. The holes occupy the 12 outer-valence orbitals, mostly F 2p. F 2s holes and orbital relaxation are added later, and both matter.

## Two holes as two repelling particles

Let $a_{i\sigma}$ remove an electron of spin $\sigma$ from occupied orbital $i$. Removing an electron creates a hole, so define $b^\dagger_{i\sigma}=a_{i\sigma}$. Relative to the RHF ground state, the one-electron part of the Hamiltonian is $\sum\epsilon_i\{a_i^\dagger a_i\}$, where braces denote normal ordering. Exchanging the two operators costs a sign, which gives $-\sum\epsilon_i b_i^\dagger b_i$: a hole costs $-\epsilon_i$.

The two-electron part contains $\{a_i^\dagger a_j^\dagger a_l a_k\}$. In hole operators this is $\{b_ib_jb_l^\dagger b_k^\dagger\}$. Moving one pair past the other takes an even number of exchanges, and reversing the order inside both pairs gives two more signs. The result is $b_k^\dagger b_l^\dagger b_jb_i$ with a plus sign. Holes therefore repel as electrons do, and for real orbitals

$$
H_{ij,kl}=-(\epsilon_i+\epsilon_j)\delta_{ik}\delta_{jl}+(ik|jl),
$$

$$
(ik|jl)=\frac{e^2}{4\pi\varepsilon_0}\iint
\frac{\phi_i(\mathbf r)\phi_k(\mathbf r)\phi_j(\mathbf r')\phi_l(\mathbf r')}
{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.
$$

A state has amplitudes $X_{ij}$ with $\sum_{ij}X_{ij}^2=1$. Since $H$ does not act on spin, $X$ is symmetric for singlets and antisymmetric for triplets. For one pair $i\ne j$, the expectation energy is $-\epsilon_i-\epsilon_j+J_{ij}\pm K_{ij}$, with plus for the singlet, $J_{ij}=(ii|jj)$ and $K_{ij}=(ij|ij)$. Diagonalizing $H$ mixes all pairs in the 12 orbitals, while the orbitals themselves stay frozen.

## What the population measures

Expand the occupied orbitals in orthonormal atomic functions, $\phi_i=\sum_p\chi_pU_{pi}$. Here the $\chi_p$ are intrinsic atomic orbitals: a minimal atomic set, adapted to the molecule so that it spans the occupied space. The amplitude for holes in $\chi_p$ and $\chi_q$ is

$$
Y_{pq}=\sum_{ij}U_{pi}U_{qj}X_{ij},\qquad
P_{AB}=\sum_{p\in A}\sum_{q\in B}Y_{pq}^2 .
$$

Because $U^TU=1$, the sum of all $P_{AB}$ is one. A state is called one-site if $\sum_aP_{F_aF_a}$ exceeds $\sum_{a\ne b}P_{F_aF_b}$, and two-site otherwise.

The Auger amplitude has the form $\sum_{pq}A_{pq}Y_{pq}$, where $A_{pq}$ describes filling the core hole from one function and ejecting an electron from the other. Two approximations turn it into a population: keep only silicon functions, then replace the coherent sum by a sum of squares with equal weights. The signal of a state becomes $P_{\mathrm{SiSi}}$. This is an intensity estimate, not a calculated rate, since it omits interference and the differences between the 3s3s, 3s3p and 3p3p channels.

The signal can be summed without knowing the eigenstates. Define $d_{ij}=\sum_{p\in\mathrm{Si}}U_{pi}U_{pj}$. Substituting $Y$ into $P_{\mathrm{SiSi}}$ gives

$$
P_{\mathrm{SiSi}}=\sum_{ijkl}X_{ij}d_{ik}d_{jl}X_{kl}.
$$

A sum over all singlets is a trace over symmetric amplitudes. The projector onto them is $(1+\mathcal S)/2$, where $\mathcal S$ exchanges the holes. The first term contributes $(\mathrm{tr}\,d)^2$, and the exchange contributes $\sum_{ij}d_{ij}d_{ji}=\mathrm{tr}\,d^2$. For triplets the exchange term changes sign:

$$
\Sigma_{\pm}=\tfrac12\left[(\mathrm{tr}\,d)^2\pm\mathrm{tr}\,d^2\right].
$$

The computed sums are $\Sigma_+=0.1104$ and $\Sigma_-=0.0663$. Adding them gives $(\mathrm{tr}\,d)^2=0.1767$, or $\mathrm{tr}\,d=0.420$. Subtracting gives $\mathrm{tr}\,d^2=0.0441$, close to the value $(\mathrm{tr}\,d)^2/4=0.0442$ for four equal shares. The silicon content lies almost entirely in four valence functions, with about 0.12 in 3s and 0.10 in each 3p. Small populations in the silicon core functions, together with rounding, explain why the computed trace is not above the four-function value. No pair state can have $P_{\mathrm{SiSi}}$ above the square of the largest eigenvalue of $d$, about 0.014. The largest value found is 0.0094.

## Fluorine repulsion makes two groups

Each fluorine atom has three 2p orbitals. Two holes on one atom can form six symmetric and three antisymmetric spatial pairs, so four atoms give 24 one-site singlets and 12 one-site triplets. Each of the six pairs of atoms gives $3\times3=9$ products in either spin, hence 54 two-site singlets and 54 two-site triplets. Triplets are counted here without their three spin components. Classifying the eigenstates by population gives the same four numbers.

Their frozen-orbital double-ionization energies are:

- two-site singlets: 42.5 to 51.1 eV;
- one-site singlets: 60.8 to 66.2 eV;
- two-site triplets: 42.5 to 50.0 eV;
- one-site triplets: 58.5 to 60.1 eV.

The two-site repulsion is close to that of point charges. The fluorine atoms are $R_{FF}=\sqrt{8/3}\,R_{\mathrm{SiF}}=0.2547$ nm apart (from the unrounded bond length), so

$$
\frac{e^2}{4\pi\varepsilon_0R_{FF}}=5.65\ \mathrm{eV}.
$$

The integral between two spherically averaged F 2p shells is 5.73 eV. Two holes on one fluorine have no such distance between them, and their repulsion is an atomic integral.

To size it, rotate the 12 outer orbitals among themselves until they lie as close as possible to the 12 F 2p functions. Each atom then has one $\sigma$ orbital along its bond and two $\pi$ orbitals across it. The repulsion is 22.57 eV for two holes in one $\sigma$ orbital and 6.00 eV for holes in $\sigma$ orbitals on different atoms. The difference, 16.57 eV, estimates the group separation. The silicon-weighted singlet centroids lie at 63.21 and 47.98 eV, which is 15.23 eV apart. The estimate is 9% above this value. It leaves out one-site pairs that involve $\pi$ orbitals, and the Coulomb integrals between different orbitals of one atom are smaller, 20.7 to 21.1 eV. Mixing between the groups does not explain the excess, since it widens the separation, from 14.85 to 15.23 eV.

A direct way to establish the cause is to subtract 16.57 eV from the repulsion of every one-site localized pair, with orbitals, orbital energies and silicon tails held fixed. The standard deviation of the silicon-weighted singlet profile then falls from 7.52 to 2.03 eV. For two groups with one-site share $s=0.358$ and separation 15.23 eV, the separation alone contributes

$$
\sqrt{s(1-s)}\,(15.23\ \mathrm{eV})=7.30\ \mathrm{eV}.
$$

The spread inside the groups supplies the rest, $\sqrt{7.52^2-7.30^2}\approx1.8$ eV. Most of the width is the image of fluorine repulsion.

## When the grouping fails

Grouping requires the excess repulsion $\Delta U$ to exceed the effect of hopping. The smallest case has two sites $a,b$ with one orbital each and hopping energy $t$. Measure energies from the two-site singlet $|2\rangle=(|ab\rangle+|ba\rangle)/\sqrt2$. The even one-site state $|1\rangle=(|aa\rangle+|bb\rangle)/\sqrt2$ lies at $\Delta U$. Moving either hole of $|aa\rangle$ gives $t(|ab\rangle+|ba\rangle)=\sqrt2\,t|2\rangle$, and $|bb\rangle$ gives the same. Hence $\langle2|H|1\rangle=(\sqrt2t+\sqrt2t)/\sqrt2=2t$, and the matrix in the order $|2\rangle,|1\rangle$ is

$$
\begin{pmatrix}0&2t\\2t&\Delta U\end{pmatrix}.
$$

Its mixing angle obeys $\tan2\theta=4t/\Delta U$. The one-site weight in the lower state is

$$
\sin^2\theta=\frac12\left[1-\frac{\Delta U}{\sqrt{\Delta U^2+16t^2}}\right].
$$

For $\Delta U\gg4|t|$ this tends to $4t^2/\Delta U^2$, and the site labels are good. For $\Delta U\to0$ it tends to one half, and the two coupled states no longer image separate hole arrangements. Foreign imaging thus needs localized holes as well as a small amplitude on the atom that detects them.

## Why silicon sees both groups

Every localized fluorine orbital has a small silicon tail. The silicon population is $\tau_\sigma=0.052$ for a $\sigma$ orbital and $\tau_\pi=0.027$ for each $\pi$ orbital. The total, $4(\tau_\sigma+2\tau_\pi)=0.42$, recovers $\mathrm{tr}\,d$. Both holes must use their tails to give a silicon signal, which is why $P_{\mathrm{SiSi}}$ is so small. A two-site pair can do this as well as a one-site pair.

Suppose first that each bond has one $\sigma$ tail and that the four tails are equal and mutually orthogonal. There are four one-site singlet pairs and six two-site pairs, each with signal $\tau_\sigma^2$. The one-site share would be $4/(4+6)=0.4$. There would be no one-site triplet signal, because two holes in the same spatial orbital must form a singlet.

SiF$_4$ departs from this limit in two ways: $\sigma$ tails on different atoms are not orthogonal, and there are also two $\pi$ tails per atom. Let $t_a$ be the part of $d$ within the three orbitals of atom $a$. The trace argument used above, applied to unmixed local pairs, gives

$$
s_{\mathrm{local}}=\frac{\sum_a\left[(\mathrm{tr}\,t_a)^2+\mathrm{tr}\,t_a^2\right]}
{(\mathrm{tr}\,d)^2+\mathrm{tr}\,d^2}.
$$

Per atom, half the numerator bracket is

$$
\tau_\sigma^2+2\tau_\sigma\tau_\pi+3\tau_\pi^2
=0.0027+0.0028+0.0022=0.0077 .
$$

Four atoms give 0.031, or 0.28 of 0.1104; unrounded tails give 0.274. Pairs with a $\pi$ hole supply about two thirds of this local one-site signal. They also permit one-site triplets.

The eigenstates give a larger singlet share, 0.358. The total signal is fixed by the trace, so mixing between the groups must have moved signal from two-site to one-site states. With $D=d\otimes d$, first-order mixing changes the one-site sum by

$$
\delta\Sigma_1=2\sum_{1,2}
\frac{\langle1|D|2\rangle\langle2|H|1\rangle}{E_1-E_2},
$$

where 1 and 2 run over local one-site and two-site pairs. This vanishes if tails on different atoms are orthogonal. Here they cannot all be, since 12 tails share four silicon valence functions. Evaluated with the one-site and two-site blocks of $H$ diagonalized separately, the formula raises the share by 0.083, against the 0.084 needed. One-electron hopping supplies the increase, and the off-diagonal Coulomb integrals oppose it slightly.

The triplet one-site share is 0.293. If triplets receive their spin weight of three and the same atomic factors as singlets, the combined share is

$$
\frac{0.358(0.1104)+3(0.293)(0.0663)}{0.1104+3(0.0663)}=0.316 .
$$

Under that weighting, triplets supply about 60% of the one-site signal. Real Auger matrix elements may weight the spins quite differently, so 0.316 and 0.358 are results of two weightings, not bounds.

A fluorine detector behaves differently. If the signal is taken as the population of both holes on one fluorine, 98% of the singlet total lies in the one-site group. Silicon, by contrast, gives 64% of its outer-valence singlet signal to two-site states when the orbitals are frozen.

## Static screening halves the separation

Frozen orbitals exaggerate the one-site repulsion, because the other electrons move towards a hole. Let $v_{ia}$ be the matrix element of a hole's potential between occupied orbital $i$ and empty orbital $a$. Mix a small amount $\kappa_{ia}$ of $a$ into $i$. Two electrons occupy each orbital, and each density change has two equal cross terms, so the linear energy is $4\kappa^Tv$. The quadratic energy is $2\kappa^TM\kappa$, with the RHF orbital Hessian

$$
M_{ia,jb}=(\epsilon_a-\epsilon_i)\delta_{ij}\delta_{ab}
+4(ia|jb)-(ij|ab)-(ib|ja).
$$

Setting the derivative to zero gives $4v+4M\kappa=0$, so $\kappa=-M^{-1}v$ and $E_{\mathrm{relax}}=-2v^TM^{-1}v$. For two holes, put $v=v_1+v_2$. The two equal cross terms add $-4v_1^TM^{-1}v_2$ to their repulsion. The same correction for general orbital products is

$$
W_{ik,jl}=(ik|jl)-4v_{ik}^TM^{-1}v_{jl}.
$$

Here $v_{ik}$ is the vector of integrals $(ik|mc)$ over all occupied $m$ and empty $c$. Only the repulsion is corrected; the orbital energies in $H$ are left as they were. This is static screening: it assumes that the electrons follow the holes without delay. It also treats a hole as a classical charge density when finding the response. That response is the neutral molecule's, so it includes electrons that the dication has lost. The size of the reduction found below therefore belongs to this approximation.

For one $\sigma$ hole the relaxation energy is $-3.717$ eV, and SCF energies in a small applied hole potential give the same value. For two holes in that orbital the cross term is twice this, $-7.43$ eV, which lowers the repulsion from 22.57 to 15.13 eV. The two-site value rises slightly, from 6.00 to 6.45 eV, so the cross term is positive for these holes on different atoms.

The silicon-weighted singlet separation falls from 15.23 to 7.78 eV. The one-site count stays at 24, so the assignment survives. The one-site share rises to 0.495. The smaller denominator $E_1-E_2$ strengthens the mixing that moves signal to one-site states; screening also changes the other integrals. The screened numbers are not converged in basis. With def2-TZVP at the same bond length, the screened one-site repulsion is 14.4 eV, the two-site value 6.2 eV, the separation 7.3 eV and the share 0.50. The frozen separation (15.3 eV) and share (0.353) stay close to their 6-31G* values.

Clear empty space between the groups is less secure. The frozen singlet gap is 9.65 eV, and the centroids approach by 7.45 eV; if the group widths did not change, about 2 eV would remain. The frozen gap between the highest two-site singlet and the lowest one-site triplet is only 7.4 eV, so the same estimate closes it. The screened eigenstates give 2.0 eV and 0.0 eV for these two gaps; in def2-TZVP the first shrinks to 1.5 eV and the second becomes an overlap of 0.3 eV. The two groups need not be separated by a deep valley. The one-site group can also show more than one maximum, because two holes in one fluorine 2p shell form several terms with different energies.

## Two limits on the intensity estimate

The first limit is the restriction to outer-valence holes. When the four F 2s orbitals are admitted with screened repulsion, states with an average of at least half an F 2s hole take 80% of the singlet silicon signal. This figure depends on the partition: it is 75% with meta-Löwdin and 69% with Löwdin populations. The outer-valence groups are then a minor part of the total LVV population. Among the outer states alone, the one-site share is 0.48, close to the 0.495 found without F 2s holes. The two-group picture holds for the outer region, but it must not be normalized to the whole spectrum.

The second limit is the assumption that silicon functions alone fill the core hole. A measure of filling is the exchange integral $K_\chi=\sum_c(c\chi|c\chi)$, summed over the three Si 2p orbitals $c$. Compare the largest value for a fluorine 2p function, $K_F$, with the average $K_{\mathrm{Si}}$ for silicon 3s and 3p:

$$
\frac{(1-\tau_\sigma)K_F}{\tau_\sigma K_{\mathrm{Si}}}=1.4 .
$$

This ratio is only a rough guide. It rises to 1.7 in def2-TZVP, and it combines a silicon shell average with the largest fluorine value instead of using the two parts of the actual $\sigma$ orbital. It does not show which part fills the Si 2p hole more effectively, but it gives no ground for neglecting the part assigned to fluorine. The amplitudes add coherently, so they may reinforce or cancel. Small silicon populations therefore do not give reliable absolute rates. The energies and site labels of the final states do not depend on the filling route, but the relative heights of the groups do.

Meta-Löwdin populations in place of intrinsic atomic orbitals give nearly the same share, 0.359 instead of 0.358, though other partitions can differ more. Agreement between partitions does not repair the missing interatomic amplitudes.

## Reading a measured spectrum

The model's bond length is close to the real value, roughly 0.16 nm. Its lowest orbital binding energy, 18.3 eV, is above the real first ionization energy of roughly 16 eV, and with two holes this kind of error enters twice through $-(\epsilon_i+\epsilon_j)$, besides the error in their repulsion. Absolute frozen-orbital energies should therefore not be used to assign peaks. The assumption that moves the separation most, among those sized here, is frozen orbitals: static relaxation takes it from about 15 eV to between 7 and 8 eV, depending on the basis. Dynamic correlation and satellite states are still missing.

Two other sources of splitting or broadening, estimated here, are smaller. An unscreened-nucleus estimate of the Si 2p spin–orbit splitting is 0.72 eV; screening by the inner electrons lowers it. For the breathing vibration, multiply the slope of each group centroid with bond length by the zero-point spread of that length. With a quantum of 0.105 eV, this gives a full width at half maximum of about 0.3 eV for the double-ionization energy of either group, counted from the neutral molecule. An Auger line starts from the core-ionized molecule, whose energy also changes with bond length, so its vibrational width can be larger. Vibrations that lower the symmetry are not included.

An assignment can then proceed as follows.

1. Convert kinetic energy to double-ionization energy by $E_{\mathrm{DI}}=I_{\mathrm{core}}-E_{\mathrm{kin}}$, using the ionization energy of the core level concerned. One-site states appear at lower kinetic energy.
2. Put the fluorine KVV spectrum on the same scale. Its strong outer-valence intensity should mark the one-site region, and silicon intensity at lower $E_{\mathrm{DI}}$ is then a candidate for two-site states.
3. Compute dication states with relaxation, and label them by two-hole populations before assigning silicon 3s or 3p character to peaks.
4. Include F 2s holes before comparing total areas, and interatomic Auger amplitudes before interpreting relative heights.

If the computed states have comparable one-site and two-site populations, the local labels have failed, and the peaks should be described by delocalized molecular states instead.
